# Exciton exchange field, its double winding, and valley depolarisation

Suppose the exchange interaction between electron and hole is left out of a model of a bright exciton in a gapped-Dirac monolayer. Moving the exciton from valley K to K′ then requires both carriers to cross the Brillouin zone, and scattering at small momentum transfer leaves the valley untouched. The model can predict a valley polarisation lasting as long as the exciton, when exchange may destroy it in under a picosecond. Adding exchange but damping it with the momentum-relaxation time still gives, in general, a wrong rate if scattering is anisotropic, because the exchange field turns twice as fast as the momentum.

## The result and its setting

Let $\mathbf Q=Q(\cos\varphi,\sin\varphi)$ be the exciton's centre-of-mass wavevector, and let $|K\rangle,|K'\rangle$ be its two bright, spin-conserving states. To leading order in $Q$,

$$H=J(Q)\,[1+\cos2\varphi\,\sigma_x+\sin2\varphi\,\sigma_y],\qquad J=|\psi(0)|^2\ell^2Q^2V(Q),$$

$$\ell=\frac{\hbar v}{\Delta},\qquad V(Q)=\frac{e^2}{2\varepsilon_0Q(\kappa+r_0Q)} .$$

Here $\psi(0)$ is the electron-hole wave function at contact, $\Delta$ the gap, $v$ the Dirac velocity, $\kappa$ the dielectric constant of the surroundings and $r_0$ the screening length of the layer. The interaction is taken as instantaneous, which requires $Q$ to lie outside the light cone.

Writing $H=J+\tfrac{\hbar}{2}\boldsymbol\Omega\cdot\boldsymbol\sigma$ gives a field $\boldsymbol\Omega=\Omega(\cos2\varphi,\sin2\varphi,0)$ with $\Omega=2J/\hbar$. For elastic scattering through angle $\theta$ at rate $W(\theta)d\theta$, with $W$ even and $\Omega\tau_2\ll1$, the valley polarisation $S_z$ decays at the rate

$$\frac1{\tau_v}=\Omega^2\tau_2,\qquad \frac1{\tau_2}=\int_{-\pi}^{\pi}W(\theta)(1-\cos2\theta)\,d\theta .$$

## First derivation: Bloch states and a kinetic equation

**Exchange element.** With $\eta=m_e/M$ and sample area $A$, the exciton in valley $a$ is

$$|a,\mathbf Q\rangle=\frac1{\sqrt A}\sum_{\mathbf k}\psi_{\mathbf k}\,c^\dagger_{c,\mathbf k+\eta\mathbf Q}\,c_{v,\mathbf k-(1-\eta)\mathbf Q}|0\rangle .$$

The part of the density operator that removes such a pair is $\rho=\sum_{\mathbf k}\langle v|c\rangle c_v^\dagger c_c$, with the same momenta. Since $\langle0|c_v^\dagger c_cc_c^\dagger c_v|0\rangle=+1$,

$$\langle0|\rho|a,\mathbf Q\rangle=\sqrt A\,M_a,\qquad M_a=\int\frac{d^2k}{(2\pi)^2}\,\psi_{\mathbf k}\langle v|c\rangle .$$

In the Coulomb energy $\frac1{2A}\sum_{\mathbf q}V(q){:}\rho_{\mathbf q}^\dagger\rho_{\mathbf q}{:}$, the terms $\mathbf q=\pm\mathbf Q$ contribute equally and cancel the factor one half. Acting on an exciton, $\rho$ returns the ground state. Hence

$$H_{ab}=\frac{V}{A}\langle a|\rho^\dagger|0\rangle\langle0|\rho|b\rangle=V(Q)M_a^*M_b .$$

Normal ordering removes only the self-term of a single pair, which is of order $1/A$.

**Dirac states.** In valley K take $H_K=\tfrac\Delta2\sigma_z+\hbar v(k_x\sigma_x+k_y\sigma_y)$ and write $k_\pm=k_x\pm ik_y$. To first order in $k$,

$$c=\begin{pmatrix}1\\ \ell k_+\end{pmatrix},\qquad v=\begin{pmatrix}-\ell k_-\\1\end{pmatrix}.$$

The electron and valence momenta differ by $\mathbf Q$, so

$$\langle v_{\mathbf k'}|c_{\mathbf k}\rangle=\ell(k_+-k'_+)=\ell Qe^{i\varphi}.$$

Time reversal gives $H_{K'}(\mathbf k)=H_K(-\mathbf k)^*$, whose upper off-diagonal element is $-\hbar vk_+$. Its states are $c=(1,-\ell k_-)^T$ and $v=(\ell k_+,1)^T$, with overlap $\ell(k'_--k_-)=-\ell Qe^{-i\varphi}$. Neither overlap depends on $\mathbf k$ at this order, and $\int\psi_{\mathbf k}d^2k/(2\pi)^2=\psi(0)$. Therefore

$$M_K=\psi(0)\ell Qe^{i\varphi},\qquad M_{K'}=-\psi(0)\ell Qe^{-i\varphi}.$$

The diagonal elements are both $J$, and $H_{KK'}=-Je^{-2i\varphi}$. Replacing $|K'\rangle$ by $-|K'\rangle$ removes the constant sign. Since $\cos2\varphi\,\sigma_x+\sin2\varphi\,\sigma_y$ has upper off-diagonal element $e^{-2i\varphi}$, this is the stated Hamiltonian.

A further phase change $e^{i\chi(\mathbf Q)}$ of one basis state cannot alter the winding if it is smooth through $Q=0$: $\chi$ then returns to its starting value around any loop. A basis that rotates with $\varphi$ is singular at the origin and is excluded.

**Kinetic equation.** Let $\mathbf S(\varphi,t)$ be the mean of $\boldsymbol\sigma$ on one energy shell. Then

$$\partial_t\mathbf S=\boldsymbol\Omega\times\mathbf S+\int W(\theta)[\mathbf S(\varphi+\theta)-\mathbf S(\varphi)]\,d\theta .$$

Start with uniform $S_z$. Its torque is $(\Omega_yS_z,-\Omega_xS_z)=-\Omega S_z\mathbf n$, where $\mathbf n=(-\sin2\varphi,\cos2\varphi)$. Try $\mathbf S_\perp=p\,\mathbf n$ with $p$ independent of angle. The torque on $S_z$ is

$$\Omega_xS_y-\Omega_yS_x=\Omega p(\cos^22\varphi+\sin^22\varphi)=\Omega p,$$

which is again uniform. Because $W$ is even, averaging $\mathbf n(\varphi+\theta)$ multiplies $\mathbf n$ by $\cos2\theta$, so collisions give $-p/\tau_2$. The equations close without approximation:

$$\dot S_z=\Omega p,\qquad \dot p=-\Omega S_z-\frac p{\tau_2},\qquad \ddot S_z+\frac{\dot S_z}{\tau_2}+\Omega^2S_z=0.$$

Inserting $e^{-\lambda t}$ gives $\lambda^2-\lambda/\tau_2+\Omega^2=0$, whose smaller root is

$$\lambda=\frac{1-\sqrt{1-4\Omega^2\tau_2^2}}{2\tau_2}=\Omega^2\tau_2\,(1+\Omega^2\tau_2^2+\dots).$$

This is the motional-narrowing rate: more scattering gives slower depolarisation. For $\Omega\tau_2>1/2$ the roots are complex. The polarisation then oscillates under an envelope decaying at $1/(2\tau_2)$, and more scattering damps it faster.

The same equation gives the decay of uniform in-plane valley coherence. A uniform $S_x$ produces $\dot S_z=-\Omega\sin2\varphi\,S_x-S_z/\tau_2$, so for slow decay $S_z=-\Omega\tau_2\sin2\varphi\,S_x$. Feeding this into $\dot S_x=\Omega_yS_z$ and averaging $\sin^22\varphi$ gives the rate $\Omega^2\tau_2/2$, half that of $S_z$. For the kernel $W\propto e^{1.2\cos\theta}$ and $\Omega\tau_2=0.05$, numerical evolution of the angle-resolved equation gives the ratio 0.499. For this kernel $\tau_1/\tau_2=1.75$, where $\tau_1$ has $\cos\theta$ in place of $\cos2\theta$. Using $\tau_1$ would thus overstate the rate by 75%.

## Second derivation: a dipole wave and a random walk

**Field energy.** The exchange energy can also be found from the charge that an exciton's transition dipole creates. Taking $\mathbf r=i\nabla_{\mathbf k}$ between band states at the valley centre gives $\langle v|\mathbf r|c\rangle\Delta=i\langle v|\nabla_{\mathbf k}H|c\rangle$. In K the right-hand side is $i\hbar v(1,i)$; in K′ it is $-i\hbar v(1,-i)$. Dropping the common phase and absorbing the relative sign as before, the two dipoles are $\sqrt2\,e\ell\,\mathbf e_\pm$, with $\mathbf e_\pm=(1,\pm i)/\sqrt2$.

An exciton with valley amplitudes $(a_K,a_{K'})$ therefore carries a polarisation wave $\mathbf Pe^{i\mathbf Q\cdot\mathbf r}/\sqrt A$, where

$$\mathbf P=\sqrt2\,e\ell\,\psi(0)\,(a_K\mathbf e_++a_{K'}\mathbf e_-).$$

Its bound charge has amplitude $-i\mathbf Q\cdot\mathbf P$. The polarisation operator contains this wave times an exciton annihilation operator, plus the Hermitian conjugate. In the electrostatic energy $\tfrac12\int\rho V\rho$ the two number-conserving cross terms cancel the half; terms creating or removing two excitons are dropped. The energy is

$$E=\frac{V(Q)}{e^2}|\mathbf Q\cdot\mathbf P|^2 .$$

Using $\mathbf Q\cdot\mathbf e_\pm=Qe^{\pm i\varphi}/\sqrt2$,

$$E=J\,|a_Ke^{i\varphi}+a_{K'}e^{-i\varphi}|^2 .$$

The coefficient of $a_K^*a_{K'}$ is $Je^{-2i\varphi}$, as before. A dipole along $\mathbf Q$ makes charge and costs $2J$; a dipole across $\mathbf Q$ makes none and costs nothing. This shows why the winding is two. Reversing $\mathbf Q$ leaves the longitudinal axis unchanged, so the Hamiltonian must return after half a turn of momentum, during which its field makes one full turn.

**Random precession.** Follow one exciton whose angle $\varphi(t)$ jumps at collisions. With $\mathbf S_\perp(0)=0$, integrating $\dot S_x=\Omega_yS_z$ and $\dot S_y=-\Omega_xS_z$, then substituting in $\dot S_z=\Omega_xS_y-\Omega_yS_x$, gives

$$\dot S_z(t)=-\int_0^t\boldsymbol\Omega(t)\cdot\boldsymbol\Omega(t')\,S_z(t')\,dt' .$$

Now average over collision histories. If the field forgets its direction before $S_z$ changes much, the average of the product can be replaced by the product of averages. The field correlation is $\Omega^2C(t-t')$, with $C(t)=\langle\cos2[\varphi(t)-\varphi(0)]\rangle$. In a time $dt$, a jump through $\theta$ occurs with probability $W(\theta)d\theta\,dt$ and multiplies the mean phase factor by $\cos2\theta$, the sine part vanishing by symmetry. Thus

$$\dot C=-C\int W(\theta)(1-\cos2\theta)\,d\theta,\qquad C(t)=e^{-t/\tau_2}.$$

Taking the slowly varying $S_z$ outside the integral and extending its range to infinity,

$$\dot S_z=-\Omega^2S_z\int_0^\infty e^{-t/\tau_2}dt=-\Omega^2\tau_2S_z .$$

## What each derivation assumes

The first derivation uses explicit two-band states and independent elastic collisions. In return it gives the dynamics at any $\Omega\tau_2$, and it can be carried beyond small $k$. The second needs only the circular dipoles, the contact amplitude and the field's correlation time, and the rate becomes $\Omega^2\int_0^\infty C\,dt$ even when $C$ is not exponential. Its price is the weak-precession assumption. Both derivations contain only the long-range part of exchange.

Symmetry limits what short-range exchange may add. Threefold rotation alone would allow a coupling linear in $Q$ with winding $-1$. Time reversal $T$ exchanges the valleys and reverses $\mathbf Q$. Being antiunitary, it also exchanges bra and ket, so $\langle K,\mathbf Q|H|K',\mathbf Q\rangle=\langle K,-\mathbf Q|H|K',-\mathbf Q\rangle$. The coupling is even in $\mathbf Q$, and the linear term is forbidden. Threefold rotation also forbids a constant, so the lowest short-range coupling is of order $Q^2$, with winding two. A magnetic field removes this protection.

Trigonal warping adds a term to the amplitude, $M_K=\alpha Q_++\beta Q_-^2$ with $Q_\pm=Qe^{\pm i\varphi}$. It tilts the field out of the plane, at most by the ratio $2|\beta/\alpha|Q$, while its leading effect on the field angle is of order $|\beta/\alpha|^2Q^2$. Bands computed with a warping coefficient of 0.010 eV nm² give, in the example below, a largest tilt ratio of 0.95% and a field-angle error of 0.0014°. The tilt is small partly because the two masses are close: in this two-band model, at fixed $M$, it is proportional to their difference and vanishes when they are equal. The winding remains two.

The small-$k$ assumption costs more. Set $t=2\ell k$. For $Q\to0$ without warping, the two-band overlap is $\mathbf Q\cdot\langle v|\nabla_{\mathbf k}c\rangle$. With the mixing angle $\vartheta=\arctan t$, its radial part is $\vartheta'/2$ and its tangential part has size $\sin\vartheta/(2k)$. Averaged over the direction of $\mathbf k$, each contributes half, giving

$$\ell Qe^{i\varphi}\,\frac12\left[\frac1{1+t^2}+\frac1{\sqrt{1+t^2}}\right].$$

The bracket falls as $k$ grows, so a compact exciton, which contains large $k$, has weaker exchange than the leading formula says.

## A monolayer channel in HfO₂

Take a channel embedded in HfO₂ at 300 K, with round parameters: $\hbar v=0.30$ eV nm, $\Delta=2.2$ eV, $m_e=0.4m_0$, $m_h=0.6m_0$, $r_0=5$ nm and $\tau_2=20$ fs. The masses are separate inputs: the two-band model alone would give $\Delta/(2v^2)=0.93m_0$ for both carriers, and remote bands are taken to supply the difference. The transition dipole oscillates at an optical frequency, which the HfO₂ lattice cannot follow. The relevant constant is therefore the optical one, roughly 4, and not the static one, roughly 20.

The same constant is used for the electron-hole binding, which neglects any lattice screening of the slower relative motion. This matters: a constant of 6 in the binding alone would lower the binding energy from 186 to 125 meV and the depolarisation rate by about a third. Solving the screened electron-hole problem with eight exponentials gives a binding energy of 186 meV and $|\psi(0)|^2=0.244$ nm⁻²; with six functions the latter changes by $-0.35\%$. The thermal wavevector is $Q_T=\sqrt{2MkT}/\hbar=0.824$ nm⁻¹, where $V=1.353$ eV nm². With $\ell=0.30/2.2=0.13636$ nm,

$$J(Q_T)=0.2439\times0.13636^2\times0.8237^2\times1.353\ \text{eV}=4.16\ \text{meV}.$$

Thus $\Omega(Q_T)=2J/\hbar=12.6$ rad/ps and $\Omega\tau_2=0.25$. At this value the slow root exceeds $\Omega^2\tau_2$ by 7%.

If excitons exchange energy faster than they depolarise, the rate is averaged over the Boltzmann distribution. Here $\tau_2$ is held constant. Without layer screening $J\propto Q$, and $\langle Q^2\rangle=Q_T^2$ makes the average equal to its value at $Q_T$. With $r_0$, $J$ saturates at large $Q$, and $\langle\Omega^2\rangle$ falls to 0.20 of its unscreened value at fixed $\psi(0)$. The root-mean-square field is 11.6 rad/ps, so

$$\frac1{\tau_v}=(11.6\ \text{ps}^{-1})^2\times0.020\ \text{ps}=2.69\ \text{ps}^{-1},\qquad \tau_v=0.37\ \text{ps}.$$

Using the static constant in $V$, with $\psi(0)$ held fixed, would give 3.0 ps, about eight times longer.

Energy exchange need not be fast. If $\Gamma=\Omega^2\tau_2$ varies between shells and energies are redistributed in a time $\tau_E$, a shell's polarisation departs from the mean by the fraction $-(\Gamma-\langle\Gamma\rangle)\tau_E$. The total rate is then $\langle\Gamma\rangle-\tau_E\,\mathrm{Var}\,\Gamma$ for small $\Gamma\tau_E$. Slow energy exchange therefore lowers the rate, while finite $\Omega\tau_2$ raises it. The energy-resolved equations give 1.04 times the formula for $\tau_E=20$ fs and 0.89 times for 200 fs.

These parameters are of the order found in semiconducting monolayers, but they describe no particular compound, and $\tau_2$ is an assumption rather than a measured value. The computed bands give $J$ at $Q_T$ as 0.777 of the leading value. Applied at all $Q$, this multiplies the rate by $0.777^2\approx0.60$ and lengthens $\tau_v$ to about 0.6 ps. A device with oxide on one side and air on the other has $\kappa\approx2.5$. At fixed $\psi(0)$, and with $r_0Q_T=4.12$, the rate at $Q_T$ then rises by a factor $[(4+4.12)/(2.5+4.12)]^2\approx1.5$. The weaker screening also contracts the exciton: solving the electron-hole problem again at $\kappa=2.5$ raises $|\psi(0)|^2$ by about 17%, which brings the factor to about 2.1.

The weakest assumption is the kinetic picture itself: $\hbar/\tau_2=33$ meV is 1.27 times $kT$, whereas well-defined momentum states require it to be much smaller. The branch splitting is $0.32\,kT$, also not negligible. The result is thus an estimate of a few tenths of a picosecond to about one, not a precise lifetime.

The channel is taken as undoped, and short-range exchange is not estimated. Only the two bright states are kept: scattering into spin-dark or momentum-dark excitons, which lack this long-range exchange, is left out, and it can change the observed depolarisation strongly in monolayers where such states lie lowest. Some other effects can be sized. Only 0.06% of the excitons lie in the light cone. At $10^{11}$ cm⁻² the density times the squared thermal wavelength is 0.02, so degeneracy is weak. An ideal-gas balance with equal state counts for excitons and free pairs puts 9% of the pairs in the ionised state, but 27% if the constant in the binding is 6. The in-plane field must stay below about 0.2 MV/cm. At that field tunnelling already ionises the pair in about 6 ps, which is long compared with $\tau_v$ but may limit the exciton's own lifetime. The field also stretches the pair, lowering $|\psi(0)|^2$ by about 8% and the depolarisation rate by about 16%. Near 0.26 MV/cm the barrier holding the pair together drops to the zero-field bound level, and the pair survives only about 0.5 ps. This is far below the nominal break-up scale of 1.15 MV/cm, the binding energy divided by $e$ and the effective radius $\sqrt{2/(\pi|\psi(0)|^2)}=1.62$ nm, which is the decay length of a single exponential with the same contact density. The numerical output below lists the main values.

## Computed values

```
Input hbar*v = 0.30 eV nm, gap = 2.2 eV
Input trigonal warping = 0.010 eV nm^2
Input electron, hole mass = 0.4, 0.6 m0
Input HfO2 optical, static constant = 4, 20 (rough)
Input screening length r0 = 5.0 nm
Input temperature = 300 K, kT = 25.85 meV
Input tau2 = 20 fs, density = 1e+11 cm^-2
Exciton binding energy = 186.0 meV
Contact density |psi(0)|^2 = 0.2439 nm^-2
Contact density shift, 6 against 8 functions = -0.35 %
Binding energy shift, same = -0.0164 meV
Effective exciton radius = 1.616 nm
Dipole length hbar*v/gap = 0.1364 nm
Thermal momentum Q_T = 0.8237 nm^-1
V(Q_T) = 1.3529 eV nm^2
J(Q_T) = 4.163 meV, splitting 2J = 8.325 meV
Omega(Q_T) = 12.648 rad/ps
Omega(Q_T)*tau2 = 0.253
Field winding from computed bands = 2.000000
Momentum angle 0 deg: field angle 0.00 deg
Momentum angle 45 deg: field angle 90.00 deg
Momentum angle 90 deg: field angle 180.00 deg
Momentum angle 180 deg: field angle 360.00 deg
Largest field-angle error from warping = 0.0014 deg
Largest out-of-plane/in-plane field = 0.951 %
Computed-band J / leading J at Q_T = 0.7767
Test kernel exp(1.2 cos): tau1/tau2 = 1.7541
In-plane / out-of-plane decay rate = 0.4988
Root-mean-square Omega = 11.597 rad/ps
Mean Omega^2 with r0 / without r0 = 0.2041
Depolarisation rate <Omega^2> tau2 = 2.690 ps^-1
Depolarisation time = 371.8 fs = 0.3718 ps
Time if static HfO2 constant were used = 3022.9 fs
Slow root at Q_T / Omega^2 tau2 = 1.0738
Full rate / formula, energy time 20 fs = 1.0425
Full rate / formula, energy time 200 fs = 0.8895
Collision broadening hbar/tau2 = 32.91 meV
Broadening / kT = 1.273
Splitting 2J(Q_T) / kT = 0.322
Light-cone edge = 0.02041 nm^-1
Exciton fraction in light cone = 0.0614 %
Density times thermal wavelength squared = 0.0185
Thermally ionised pair fraction = 9.38 %
Break-up field scale = 1.15 MV/cm
```
